# Why rods on a line saturate more slowly than lattice dimers: verification in Python

```python
"""
Approach to jamming in one-dimensional irreversible random adsorption.
Result under test:
  dimers on a lattice : deficit -> 2 exp(-2) exp(-kappa t)
  rods on a line      : deficit -> exp(-2 gamma) / tau,  tau = r a t
Symbols: deficit = jamming coverage minus coverage; kappa = attempt rate per
lattice position; r = attempt rate per length; a = rod length; gamma = Euler's
constant; k = sites covered by one k-mer; target h = gap length minus a.
A k-mer lattice with kappa = r a / k has the same attempt rate per length.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import exp1

GAMMA = np.euler_gamma
AMPLITUDE = np.exp(-2 * GAMMA)


# ---------- derived formulas ----------
def phi(tau):
    """Probability that an interval of exactly one rod length is empty."""
    return np.exp(-2 * (GAMMA + np.log(tau) + exp1(tau)))


def line_deficit(tau):
    """Integral of phi from tau to infinity, with s = 1/v as variable."""
    return quad(lambda s: AMPLITUDE * np.exp(-2 * exp1(1 / s)),
                0, 1 / tau, epsabs=0, epsrel=1e-10)[0]


def lattice_deficit(k, kt):
    """Deficit of k-mers at kappa*t = kt."""
    j = np.arange(1, k)
    return k * quad(lambda y: np.exp(-2 * np.sum((1 - y**j) / j)),
                    0, np.exp(-kt), epsabs=0, epsrel=1e-10, limit=300)[0]


line_jam = quad(phi, 0, 1)[0] + line_deficit(1.0)
dimer_jam = 1 - np.exp(-2)


# ---------- independent road 1: first-event equation of finite segments ----
def segment_coverage(k, n_max, kt):
    """Coverage, as the mean rod number gained per k sites of segment length."""
    gen = np.zeros((n_max + 2, n_max + 2))
    for n in range(k, n_max + 1):
        places = n - k + 1
        gen[n, :places] += 2
        gen[n, n] -= places
        gen[n, -1] = places
    number = expm(gen * kt)[:, -1]
    return number[n_max] - number[n_max - k]


def segment_jam(k, n_max):
    number = np.zeros(n_max + 1)
    for n in range(k, n_max + 1):
        places = n - k + 1
        number[n] = 1 + 2 * number[:places].sum() / places
    return number[n_max] - number[n_max - k]


assert abs(segment_jam(2, 40) - dimer_jam) < 1e-10
worst_dimer = 0.0
for kt in (0.5, 2.0, 5.0, 8.0):
    direct = segment_jam(2, 40) - segment_coverage(2, 40, kt)
    closed = np.exp(-2) * (np.exp(2 * np.exp(-kt)) - 1)
    worst_dimer = max(worst_dimer, abs(direct - closed))
    assert abs(lattice_deficit(2, kt) / closed - 1) < 1e-8
assert worst_dimer < 1e-9
assert abs(direct / (2 * np.exp(-2 - 8.0)) - 1) < 1e-3

jam20 = segment_jam(20, 400)
tail20 = [jam20 - segment_coverage(20, 400, kt) for kt in (0.25, 5.0, 6.0)]
for value, kt in zip(tail20, (0.25, 5.0, 6.0)):
    assert abs(value - lattice_deficit(20, kt)) < 1e-7
ratio20 = tail20[2] / tail20[1]
assert abs(ratio20 / np.exp(-1) - 1) < 0.02

# extrapolate the lattice to zero spacing and compare with the line
c8, c16, c32 = [segment_coverage(k, 20 * k, 5.0 / k) for k in (8, 16, 32)]
line_extrapolated = (c8 - 6 * c16 + 8 * c32) / 3
line_at_5 = line_jam - line_deficit(5.0)
assert abs(line_extrapolated - line_at_5) < 2e-4

# ---------- independent road 2: attempted landings with rejection ----------
rng = np.random.default_rng(12345)
CELLS = 100_000                       # ring length in rod lengths
offset = [-1.0] * CELLS               # left end within its cell, -1 if none
checkpoints = (5, 10, 20, 40)
rods, targets = {}, {}
previous = 0
for tau in checkpoints:
    attempts = rng.poisson(CELLS * (tau - previous))
    cells = rng.integers(0, CELLS, attempts).tolist()
    places = rng.random(attempts).tolist()
    for i, f in zip(cells, places):
        if offset[i] < 0 and offset[i - 1] <= f:
            right = offset[i + 1 if i + 1 < CELLS else 0]
            if right < 0 or right >= f:
                offset[i] = f
    arr = np.array(offset)
    filled = np.flatnonzero(arr >= 0)
    left = filled + arr[filled]
    gaps = np.diff(np.append(left, left[0] + CELLS)) - 1
    assert gaps.min() > -1e-9
    rods[tau] = len(left)
    targets[tau] = gaps[gaps > 1] - 1
    previous = tau
assert targets[40].max() < 1          # each open gap takes exactly one rod
final_rods = rods[40] + len(targets[40])
sim_jam = final_rods / CELLS
assert abs(sim_jam - line_jam) < 3e-3
sim_deficit = {}
for tau in checkpoints:
    missing = final_rods - rods[tau]
    sim_deficit[tau] = missing / CELLS
    expected = CELLS * line_deficit(tau)
    assert abs(missing - expected) < 5 * np.sqrt(expected)
h10 = targets[10]
assert abs(h10.mean() * 10 - 1) < 5 / np.sqrt(len(h10))
window = 0.02
near_zero = np.sum(h10 < window) / (CELLS * window)
near_theory = 100 * phi(10.0) * (1 - np.exp(-10 * window)) / (10 * window)
assert abs(near_zero / near_theory - 1) < 5 / np.sqrt(np.sum(h10 < window))
forecast = np.exp(-10 * h10).sum() / CELLS
assert abs(forecast - sim_deficit[20]) < 5 * np.sqrt(forecast / CELLS)

# a target density that vanishes linearly at h = 0 gives a steeper power
linear = [quad(lambda h: h * np.exp(-h * t), 0, 1)[0] for t in (50, 100)]
linear_power = np.log2(linear[0] / linear[1])
assert abs(linear_power - 2) < 1e-6

# ---------- worked example: bulky precursor on a row ----------
pressure_torr, temperature, molar_mass = 0.1, 473.15, 0.355
reaction_probability = 1e-3
length, width = 0.8e-9, 0.8e-9
spacing = length / 2
thermal = const.k * temperature
mass = molar_mass / const.N_A
flux = pressure_torr * const.torr / np.sqrt(2 * np.pi * mass * thermal)
rate_line = reaction_probability * flux * width
rate_rod = rate_line * length
kappa = rate_line * spacing


def line_time(fraction):
    goal = fraction * line_jam
    return brentq(lambda t: line_deficit(t) - goal, 0.5, 1e5) / rate_rod


def dimer_time(fraction):
    z = 0.5 * np.log(1 + fraction * dimer_jam * np.exp(2))
    assert abs(lattice_deficit(2, -np.log(z)) / (fraction * dimer_jam) - 1) < 1e-7
    return -np.log(z) / kappa


# neglected effects
attempt_frequency, hop_barrier, desorption_barrier = 1e13, 1.6, 2.0
hop_rate = attempt_frequency * np.exp(-hop_barrier * const.e / thermal)
des_rate = attempt_frequency * np.exp(-desorption_barrier * const.e / thermal)
ramp = 0.010
stiffness = 10.0
blur = np.sqrt(thermal / stiffness)


def soft_target(h, s):
    """Boltzmann-weighted landing length between two harmonic contacts."""
    u = np.linspace(min(0, h) - 9 * s, max(0, h) + 9 * s, 2001)
    overlap = np.minimum(u, 0)**2 + np.maximum(u - h, 0)**2
    return trapezoid(np.exp(-overlap / (2 * s * s)), u)


def soft_over_hard(tau, s):
    """Late uptake rate of soft rods over hard rods, flat target density.

    Both rates take the density of targets formed from hard rods. Softness
    enters through the landing length g, in the rate and in the survival
    factor exp(-g tau); its effect on the formation of targets is left out.
    """
    h = np.concatenate([np.linspace(-12 * s, 0, 500)[:-1],
                        np.linspace(0, 30 / tau, 1500)])
    g = np.array([soft_target(x, s) for x in h])
    return tau**2 * trapezoid(g * np.exp(-g * tau), h)


assert abs(soft_target(0.3, 0.03) - 0.3 - np.sqrt(2 * np.pi) * 0.03) < 1e-4
assert abs(soft_over_hard(5.0, 1e-3) - 1) < 5e-3

# ---------- output ----------
print(f"jamming coverage, dimers: {dimer_jam:.6f}")
print(f"jamming coverage, rods: {line_jam:.6f}; simulated {sim_jam:.4f}")
print(f"amplitude exp(-2 gamma): {AMPLITUDE:.6f}")
print(f"largest dimer formula error: {worst_dimer:.1e}")
print(f"rod coverage at tau=5: formula {line_at_5:.6f}, "
      f"lattice extrapolation {line_extrapolated:.6f}")
print(f"simulated ring length: {CELLS} rod lengths")
for tau in checkpoints:
    print(f"tau={tau}: rod deficit formula {line_deficit(tau):.5f}, "
          f"simulated {sim_deficit[tau]:.5f}")
print(f"mean open target at tau=10: {h10.mean():.4f} a (theory 1/tau)")
print(f"target density for h<{window} a at tau=10: simulated "
      f"{near_zero:.3f}, theory {near_theory:.3f} (per a^2)")
print(f"deficit at tau=20 forecast from targets at tau=10: {forecast:.5f}")
print(f"decay power if target density vanishes as h: {linear_power:.3f}")
print(f"k=20: deficit ratio kappa t=6 to 5: {ratio20:.4f}; "
      f"exp(-1)={np.exp(-1):.4f}")
print("deficits at equal attempt rate per length (k=2, 20, 200, line):")
for tau in (5, 20, 100, 500):
    row = [lattice_deficit(k, tau / k) for k in (2, 20, 200)]
    row.append(line_deficit(tau))
    print(f"  tau={tau}: " + ", ".join(f"{d:.3e}" for d in row))
print(f"pressure {pressure_torr} Torr, temperature {temperature} K, "
      f"molar mass {molar_mass * 1e3:.0f} g/mol")
print(f"reaction probability {reaction_probability:.0e}; rod length "
      f"{length * 1e9:.1f} nm, row width {width * 1e9:.1f} nm, "
      f"site spacing {spacing * 1e9:.1f} nm")
print(f"impingement flux: {flux * 1e-18:.4e} nm^-2 s^-1")
print(f"r: {rate_line * 1e-9:.3f} nm^-1 s^-1; r a: {rate_rod:.3f} s^-1; "
      f"kappa: {kappa:.3f} s^-1")
for t in (0.05, 0.1, 0.2, 0.4):
    tau = rate_rod * t
    print(f"t={t} s: tau={tau:.2f}, dimer deficit "
          f"{lattice_deficit(2, kappa * t):.3e}, rod deficit "
          f"{line_deficit(tau):.3e}, a/tau={length * 1e9 / tau:.4f} nm")
for fraction in (0.02, 0.002):
    print(f"time to {100 * (1 - fraction):.1f}% of jamming: dimers "
          f"{dimer_time(fraction):.4f} s, rods {line_time(fraction):.4f} s")
print(f"assumed barriers: hop {hop_barrier} eV, desorption "
      f"{desorption_barrier} eV; prefactor {attempt_frequency:.0e} s^-1")
print(f"in 0.4 s: hops per rod {hop_rate * 0.4:.2e}, "
      f"desorptions per rod {des_rate * 0.4:.2e}")
shifted = line_deficit(rate_rod * (0.4 - ramp / 2))
print(f"linear pressure ramp of {ramp * 1e3:.0f} ms raises rod deficit at "
      f"0.4 s by {100 * (shifted / line_deficit(rate_rod * 0.4) - 1):.2f} %")
print(f"contact stiffness {stiffness:.0f} N/m: thermal blur "
      f"{blur * 1e9:.4f} nm")
for t in (0.1, 0.4, 1.0, 4.0):
    print(f"soft/hard late uptake rate, hard-rod target formation, t={t} s: "
          f"{soft_over_hard(rate_rod * t, blur / length):.3f}")
print("OK")
```

Printed output:

```
jamming coverage, dimers: 0.864665
jamming coverage, rods: 0.747598; simulated 0.7470
amplitude exp(-2 gamma): 0.315237
largest dimer formula error: 8.0e-14
rod coverage at tau=5: formula 0.684570, lattice extrapolation 0.684559
simulated ring length: 100000 rod lengths
tau=5: rod deficit formula 0.06303, simulated 0.06230
tau=10: rod deficit formula 0.03152, simulated 0.03090
tau=20: rod deficit formula 0.01576, simulated 0.01524
tau=40: rod deficit formula 0.00788, simulated 0.00741
mean open target at tau=10: 0.1002 a (theory 1/tau)
target density for h<0.02 a at tau=10: simulated 0.266, theory 0.286 (per a^2)
deficit at tau=20 forecast from targets at tau=10: 0.01524
decay power if target density vanishes as h: 2.000
k=20: deficit ratio kappa t=6 to 5: 0.3663; exp(-1)=0.3679
deficits at equal attempt rate per length (k=2, 20, 200, line):
  tau=5: 2.415e-02, 5.834e-02, 6.256e-02, 6.303e-02
  tau=20: 1.229e-05, 9.647e-03, 1.506e-02, 1.576e-02
  tau=100: 5.221e-23, 1.125e-04, 2.442e-03, 3.152e-03
  tau=500: 7.225e-110, 2.302e-13, 1.417e-04, 6.305e-04
pressure 0.1 Torr, temperature 473.15 K, molar mass 355 g/mol
reaction probability 1e-03; rod length 0.8 nm, row width 0.8 nm, site spacing 0.4 nm
impingement flux: 8.5710e+04 nm^-2 s^-1
r: 68.568 nm^-1 s^-1; r a: 54.855 s^-1; kappa: 27.427 s^-1
t=0.05 s: tau=2.74, dimer deficit 8.948e-02, rod deficit 1.141e-01, a/tau=0.2917 nm
t=0.1 s: tau=5.49, dimer deficit 1.860e-02, rod deficit 5.746e-02, a/tau=0.1458 nm
t=0.2 s: tau=10.97, dimer deficit 1.127e-03, rod deficit 2.873e-02, a/tau=0.0729 nm
t=0.4 s: tau=21.94, dimer deficit 4.654e-06, rod deficit 1.437e-02, a/tau=0.0365 nm
time to 98.0% of jamming: dimers 0.1025 s, rods 0.3843 s
time to 99.8% of jamming: dimers 0.1845 s, rods 3.8435 s
assumed barriers: hop 1.6 eV, desorption 2.0 eV; prefactor 1e+13 s^-1
in 0.4 s: hops per rod 3.63e-05, desorptions per rod 1.99e-09
linear pressure ramp of 10 ms raises rod deficit at 0.4 s by 1.27 %
contact stiffness 10 N/m: thermal blur 0.0256 nm
soft/hard late uptake rate, hard-rod target formation, t=0.1 s: 1.012
soft/hard late uptake rate, hard-rod target formation, t=0.4 s: 1.148
soft/hard late uptake rate, hard-rod target formation, t=1.0 s: 1.609
soft/hard late uptake rate, hard-rod target formation, t=4.0 s: 4.220
OK
```
